# Response of a polaron mobility: solution key

## Question

The channel of a thin-film transistor is a model polar oxide semiconductor. Its assumed parameters are an LO phonon energy $\hbar\omega$ of 60 meV, a band mass of 0.4 electron masses and a Fröhlich coupling $\alpha$ of 2. The temperature is 150 K. Predict the sign and size of the mobility change, first by reasoning and then by calculation, when one condition is changed:

- **(a)** A larger dielectric contrast multiplies $\alpha$ by 1.1. The values of $m$, $\omega$ and $T$ stay fixed.
- **(b)** The band mass is multiplied by 1.21. The dielectric constants, $\omega$ and $T$ stay fixed.
- **(c)** The temperature rises to 165 K.

## Premises and result

The carriers are dilute, three-dimensional and in a weak static field. They occupy one isotropic parabolic band and scatter from one dispersionless LO branch. Set $b=\hbar\omega/k_BT$, measure $v$ and $w$ in units of $\omega$, and let $e>0$. The Feynman–Hellwarth–Iddings–Platzman (FHIP) mobility $\mu$ obeys

$$\frac{e}{m\omega\mu}=\frac{\alpha}{3\sqrt\pi}\left(\frac vw\right)^3\frac{b^{5/2}}{\sinh(b/2)}K,$$

$$K=\int_0^\infty\frac{\cos u\,du}{[u^2+A^2-B\cos(vu)]^{3/2}},$$

with

$$A^2=\frac{b^2}{4}+Rb\coth\frac{bv}{2},\qquad B=\frac{Rb}{\sinh(bv/2)},\qquad R=\frac{v^2-w^2}{w^2v}.$$

The parameters $v$ and $w$ minimise the Osaka free energy. In units of $\hbar\omega$, and without terms independent of $v$ and $w$, it is $f=P-\alpha C$, where

$$P=-\frac3b\ln\frac{v\sinh(wb/2)}{w\sinh(vb/2)}-\frac{3(v^2-w^2)}{4v}\left(\coth\frac{vb}{2}-\frac{2}{vb}\right),$$

$$C=\frac{v}{\sqrt\pi}\int_0^{b/2}\frac{\cosh(b/2-\tau)}{\sinh(b/2)}\frac{d\tau}{\sqrt{D(\tau)}},$$

$$D=w^2\tau\left(1-\frac{\tau}{b}\right)+\frac{2(v^2-w^2)}{v}\,\frac{\sinh(v\tau/2)\sinh(v(b-\tau)/2)}{\sinh(vb/2)}.$$

## A law for the estimates

Let $b\to\infty$ at fixed $w$ and fixed $v>1$. The $B$ term then drops out of the leading order, and $K\to K_1(A)/A$, where $K_1$ is the modified Bessel function. With $A\to b/2+R$ and $K_1(A)\to\sqrt{\pi/2}\,A^{-1/2}e^{-A}$,

$$\mu\to\frac{3e}{4m\omega\alpha b}\left(\frac wv\right)^3e^{b+R}.$$

This is $(3/2)/b$ times Kadanoff's low-temperature mobility, $\mu_K=\frac{1}{2}\,\frac{e}{m\omega\alpha}(w/v)^3e^{b+R}$.

## Reasoning

**(a) The mobility falls.** At fixed $v$ and $w$, $\mu\propto1/\alpha$, which gives a factor of 0.909.

The dressing adds to the fall. For small $v-w$, the cost $P$ is quadratic in $v-w$, while the gain $\alpha C$ has a linear term proportional to $\alpha$. At fixed $v$, the minimum therefore moves to larger $v-w$ as $\alpha$ grows. Put $M=(v/w)^2$. The dressing factor in the low-temperature law is $M^{-3/2}e^{(M-1)/v}$, and

$$\frac{\partial}{\partial M}\ln\left[M^{-3/2}e^{(M-1)/v}\right]=-\frac{3}{2}\,\frac{1}{M}+\frac1v.$$

This is negative for $M<3v/2$, so the mobility should fall by more than the simple factor.

**(b) The mobility falls further.** At fixed dielectric constants and $\omega$, $\alpha\propto\sqrt m$. The coupling thus rises by the same factor as in (a), and $v$ and $w$ are the same as there. The explicit $1/m$ in $\mu$ then divides the result of (a) by 1.21. Without the change in dressing, $\mu\propto m^{-3/2}$, which gives a factor of 0.751.

**(c) The mobility falls.** Heating lowers $b$, and the exponential in the low-temperature law outweighs its $1/b$ here. With $v$ and $w$ held fixed,

$$\frac{\mu_1}{\mu_0}\approx\frac{b_0}{b_1}e^{b_1-b_0},$$

where 0 and 1 mark the states before and after heating. Here $b_0$ is 4.64 and $b_1$ is 4.22, so the estimated factor is 0.721.

## Calculation

For each state, $f$ is minimised by Newton steps and the full integral $K$ is evaluated. The steps for the reference state start from $v$ = 2.9 and $w$ = 2.25, and those for the other states start from the reference minimum.

| State | $v$ | $w$ | $\mu$ (cm²/(V s)) | Factor, estimated | Factor, calculated |
|---|---|---|---|---|---|
| Reference | 3.02 | 2.30 | 225 | 1 | 1 |
| (a) Stronger coupling | 3.08 | 2.26 | 195 | 0.909 | 0.864 |
| (b) Heavier band | 3.08 | 2.26 | 161 | 0.751 | 0.714 |
| (c) Warmer channel | 3.09 | 2.34 | 159 | 0.721 | 0.708 |

**Answer.** The mobility changes by −13.6 % in (a), −28.6 % in (b) and −29.2 % in (c). All three signs agree with the reasoning. In (a) and (b) the ratio $v/w$ grows, and the fall exceeds the estimate made without the change in dressing. In (c) the calculated factor lies within a tenth of the estimate. These values belong to the model with its assumed parameters.